# Mean charge and width of a Saha distribution, from three charge states upward

A hot plasma of tin or gadolinium holds several charge states at once. Two ionisation energies are enough to define a centre and a width for their distribution, and a ladder of equally spaced ionisation energies turns these into the mean and the variance. At each **Predict**, work out an answer before reading on.

## Premises

Take an ideal plasma in local thermodynamic equilibrium (LTE), with nondegenerate electrons and ionisation energies that do not depend on density. The temperature $T$ is in energy units. The electron density $n_e$ is prescribed, and the ion density adjusts to keep the plasma neutral.

Let $f_z$ be the fraction of ions with charge $z$, and let $I_z$ be the energy of the step $z\to z+1$. Let $G_z=U_{z+1}/U_z$ be the ratio of internal partition functions, each counted from the ground state of its own ion. The Saha equation reads

$$\frac{f_{z+1}}{f_z}=\frac{2G_z}{n_e\Lambda^3}\,e^{-I_z/T},\qquad \Lambda=\frac{h}{\sqrt{2\pi m_eT}},$$

where $\Lambda$ is the electron thermal wavelength and the factor 2 counts electron spin. For a constant ratio $G_z=G$ it becomes

$$\ln\frac{f_{z+1}}{f_z}=\frac{W-I_z}{T},\qquad W=T\ln\frac{2G}{n_e\Lambda^3}.\tag{1}$$

Our setting is a gadolinium source plasma for 6.7 nm light, with nuclear charge $Z=$ 64, at $T=$ 100 eV and $n_e=$ 10²¹ cm⁻³. We replace the ion by a model with

$$I_z=I_0+z\Delta$$

and assumed values $I_0=$ 40 eV, $\Delta=$ 40 eV and $G=$ 1. All charges and widths below belong to this model ion.

These inputs give $\Lambda=$ 0.0692 nm and $n_e\Lambda^3=$ 3.31 × 10⁻⁴, which is small compared with 1, as nondegeneracy requires. The energy in (1) is $W=$ 870.6 eV.

> **Predict.** If $W$ happened to equal $I_m$ for some integer $m$, where would the distribution be centred?

Equation (1) would give $f_{m+1}=f_m$. The populations rise while $I_z<W$ and fall once $I_z>W$, so the centre would lie at $m+\tfrac12$. The half unit arises because an ionisation energy belongs to the step between two charges.

## The smallest model: three charge states

> **Predict.** How many charge states are needed to fix both the centre and the width of a Gaussian?

Two parameters need two population ratios, hence three states. Keep $z=m+k$ with $k=-1,0,1$, joined by the energies $I_{m-1}$ and $I_m=I_{m-1}+\Delta$. Define

$$s^2=\frac{T}{\Delta},\qquad \delta=\frac{W-\tfrac12(I_{m-1}+I_m)}{\Delta}.$$

Applying (1) once upward and once downward gives

$$\ln\frac{f_{m\pm1}}{f_m}=\frac{\pm\delta-\tfrac12}{s^2}.$$

All three states therefore obey $\ln(f_{m+k}/f_m)=(k\delta-k^2/2)/s^2$. Completing the square, with $z_c=m+\delta$, yields

$$f_z\propto\exp\left[-\frac{(z-z_c)^2}{2s^2}\right],\qquad z_c=\frac12+\frac{W-I_0}{\Delta}.\tag{2}$$

The three populations lie exactly on a Gaussian. With $I(z)=I_0+z\Delta$, its parameters satisfy

$$I\!\left(z_c-\tfrac12\right)=W,\qquad s^2=\frac{T}{dI/dz}.$$

The model has $z_c=$ 21.264 and $s^2=$ 2.50. Choose the nearest integer, $m=$ 21. Then $I_{m-1}=$ 840 eV and $I_m=$ 880 eV bracket $W$, and $\delta=$ 0.264.

> **Predict.** Are $z_c$ and $s^2$ the mean and the variance of these three populations?

The variance cannot reach our $s^2$, because $k^2\le1$ limits it to 1. To find the moments, put $w=e^{-1/(2s^2)}$ and $a=\delta/s^2$. The weights are $we^{-a}$, $1$ and $we^{a}$, with sum $D=1+2w\cosh a$. The first and second derivatives of $\ln D$ with respect to $a$ give the mean of $k$ and its variance:

$$\bar z=m+\frac{2w\sinh a}{D},\qquad \operatorname{Var}z=\frac{2w(\cosh a+2w)}{D^2}.\tag{3}$$

The fractions are 0.278, 0.378 and 0.344, with mean 21.066 and variance 0.618. Three states fix the shape of the Gaussian, but they cut off its wings.

## Adding rungs to the ladder

> **Predict.** Does adding more states with the same spacing $\Delta$ change $z_c$ or $s$?

Neither changes. Summing (1) from charge 0 to charge $z-1$ gives

$$\ln\frac{f_z}{f_0}=\frac{z(W-I_0)-\tfrac12\Delta\,z(z-1)}{T}=\frac{z_c^2-(z-z_c)^2}{2s^2},$$

so (2) holds on every rung. The added states fill in the wings of the same curve, and direct summation gives these moments:

| States kept | Mean charge | Variance |
|---|---|---|
| $m-1$ to $m+1$ | 21.066 | 0.618 |
| $m-2$ to $m+2$ | 21.156 | 1.468 |
| $m-4$ to $m+4$ | 21.254 | 2.402 |
| $m-6$ to $m+6$ | 21.264 | 2.498 |
| $0$ to $Z$ | 21.264 | 2.500 |
| Gaussian parameters $z_c$, $s^2$ | 21.264 | 2.500 |

For the full ladder, the mean and variance agree with $z_c$ and $s^2$ to a relative error below $10^{-9}$. The standard deviation is 1.58 charge units.

> **Predict.** Charge is an integer. Is the resulting correction to the moments a power of $1/s$, or is it exponentially small?

Suppose both ends of the ladder lie many widths from $z_c$, and extend the sum over all integers. Poisson summation gives

$$S=\sum_{z=-\infty}^{\infty}e^{-(z-z_c)^2/2s^2}=\sqrt{2\pi}\,s\left[1+2\sum_{n=1}^{\infty}q^{n^2}\cos(2\pi nz_c)\right],\qquad q=e^{-2\pi^2s^2}.$$

Differentiating the left-hand sum with respect to $z_c$ shows that $\bar z=z_c+s^2(\ln S)'$ and $\operatorname{Var}z=s^2+s^4(\ln S)''$. To first order in $q$, the right-hand side then gives

$$\bar z=z_c-4\pi s^2q\sin(2\pi z_c),\qquad \operatorname{Var}z=s^2-8\pi^2s^4q\cos(2\pi z_c).\tag{4}$$

The correction is exponentially small in $s^2$, and the model has $q=$ 3.7 × 10⁻²². In the opposite limit, $T\ll\Delta$, discreteness controls the width. A half-integer $z_c$ then leaves two equally populated states, whose variance is $\tfrac14$ even as $s^2\to0$.

## Comparison with the general statement

Now let $I(z)$ and $G(z)$ be smooth functions through the values $I_z$ and $G_z$. The Saha equation becomes

$$\ln\frac{f_{z+1}}{f_z}=-\frac{\Phi(z)}{T},\qquad \Phi(z)=I(z)-T\ln\frac{2G(z)}{n_e\Lambda^3}.$$

Assume that $\Phi$ increases with $z$ and vanishes at $z_*$.

> **Predict.** Which quantity takes the place of $\Delta$?

Expand $\Phi$ to second order about $z_*$ and put $u=z-z_*-\tfrac12$. Summing the steps gives

$$-T\ln f_z=\text{const}+\frac{\Phi'}{2}u^2+\Phi''\left(\frac{u^3}{6}-\frac{u}{24}\right),$$

with the derivatives taken at $z_*$. You can check this by subtracting the values at $u+1$ and $u$. The quadratic term is the ladder model with $\Delta$ replaced by $\Phi'$, so $s^2=T/\Phi'$. One width from the centre, the cubic term is smaller than the quadratic term by the factor $|\Phi''|s/(3\Phi')$ when that factor is below 1.

Three premises thus lead to a nearly Gaussian distribution with the ladder's moments:

- The slope $\Phi'$ is nearly constant over the populated charges, which requires $|\Phi''|s\ll\Phi'$.
- The width satisfies $s\gtrsim1$, so that the corrections in (4) are small.
- The centre lies many widths from both $0$ and $Z$.

Under them,

$$\boxed{I(z_*)=T\ln\frac{2G(z_*)}{n_e\Lambda^3},\qquad \bar z\simeq z_*+\frac12,\qquad \operatorname{Var}z\simeq\left.\frac{T}{dI/dz-T\,d\ln G/dz}\right|_{z_*}}$$

For constant $G$ the variance is $T/(dI/dz)$, the value of $s^2$ found from three states. The derivation applies to tin or gadolinium alike, wherever the element's own $I(z)$ and $G(z)$ meet the premises.

## Two last predictions

> **Predict.** At fixed $T$, raise $n_e$ tenfold in the ladder model. What happens to the centre and the width?

The energy $W$ drops by $T\ln10$. The centre therefore drops by $s^2\ln10=$ 5.76, to 15.51. The width is unchanged, since $s^2=T/\Delta$ does not contain $n_e$.

> **Predict.** Return to the original density and let $G_z=Ge^{-\gamma(z-m)}$, with an assumed $\gamma=$ 0.2. Does the distribution widen or narrow?

It narrows. The function $\Phi$ is still linear, with the steeper slope $\Delta+\gamma T$, so

$$z_c=\frac12+\frac{W-I_0+\gamma Tm}{\Delta+\gamma T},\qquad s^2=\frac{T}{\Delta+\gamma T}.$$

The centre moves to 21.34, and the variance falls from 2.50 to 1.67.